## The energy kernel for uniform moduli

A stack of flat layers is the simplest coherent microstructure. Let an isotropic solid with Lamé constants λ and μ consist of layers normal to z, repeated periodically. A shape function θ(z) equals 1 in the layers of a second phase and 0 elsewhere, and its average is the volume fraction f. Cut free, the second phase would be larger than the first by the linear strain ε₀ in every direction. Both phases have the same moduli, the lattice planes run unbroken through the interfaces, and no load is applied. In linear elasticity the stress depends on the elastic strain e, which is the total strain minus the stress-free strain:

σ_ij = λ δ_ij tr e + 2μ e_ij,  e_ij = ε_ij − ε₀ θ δ_ij

Coherency forces all layers to share the same in-plane strain. Because the medium and the misfit are isotropic and no load is applied, this strain is equal in all in-plane directions, ε_xx = ε_yy = ε_∥, so the in-plane elastic strain is m(z) = ε_∥ − ε₀θ(z). The normal elastic strain w(z) = e_zz is free to differ from layer to layer. Equilibrium requires dσ_zz/dz = 0, and since the mean stress is zero, σ_zz = 0 everywhere:

λ(2m + w) + 2μw = 0,  so  w = −2λm/(λ + 2μ)

The in-plane stress follows by substitution:

σ_xx = λ(2m + w) + 2μm = m[(2λ + 2μ)(λ + 2μ) − 2λ²]/(λ + 2μ) = Y m

Y = 2μ(3λ + 2μ)/(λ + 2μ)

Only σ_xx and σ_yy are nonzero, so the energy density is ½(σ_xx m + σ_yy m) = Y m². Zero mean in-plane stress gives ⟨m⟩ = 0, that is ε_∥ = ε₀f. Then m = −ε₀(1 − f) in the fraction f of the volume and m = ε₀f in the fraction 1 − f, and

E/V = Y ε₀² [f(1 − f)² + (1 − f)f²] = Y ε₀² f(1 − f)

The modulus Y has two other forms. With the bulk modulus K = λ + 2μ/3, one has 3λ + 2μ = 3K and λ + 2μ = (3K + 4μ)/3, so Y = 18Kμ/(3K + 4μ). Young's modulus E_Y and Poisson's ratio ν are defined by uniaxial stress along z, with e_xx = e_yy = −ν e_zz. The condition σ_xx = 0 reads λ(1 − 2ν) = 2μν, so ν = λ/(2(λ + μ)), and σ_zz/e_zz = λ(1 − 2ν) + 2μ = 2μ(1 + ν) = E_Y. From these,

1 + ν = (3λ + 2μ)/(2(λ + μ)),  1 − ν = (λ + 2μ)/(2(λ + μ))

and therefore E_Y/(1 − ν) = 2μ(1 + ν)/(1 − ν) = Y.

Atomic units are unnatural here, so moduli are given in GPa and energy densities in MPa. Take the model parameters λ = 120 GPa, μ = 40 GPa, ε₀ = 0.01 and f = 0.2. Then λ + 2μ = 200 GPa and 3K = 440 GPa, so 2Y = 4 × 40 × 440/200 = 352 GPa and

E/V = ½ × 352 GPa × 0.01² × 0.2 × (1 − 0.2) = 2.816 MPa

For an atomic volume v = 0.016 nm³, an energy density of 1 GPa is 99.86 meV per atom, so this is 0.281 meV per atom. The result contains neither the layer thickness nor the orientation of the layers, the first because linear elasticity has no length scale and the second because the medium and the misfit are isotropic. Each layer relaxed separately along the normal, while in the plane all layers had to share one strain. Any microstructure is a superposition of plane waves, and each plane wave, like the stack of layers, varies along a single direction.

For the general case, take a cell of volume V with periodic boundary conditions and a uniform tensor of moduli C_ijlm, with the symmetries C_ijlm = C_jilm = C_ijml = C_lmij. It is positive definite: A:C:A ≡ A_ij C_ijlm A_lm > 0 for every nonzero real symmetric A. Repeated indices are summed unless stated otherwise. The stress-free strain (eigenstrain) is

ε⁰_ij(r) = ε⁰⁰_ij θ(r)

with a constant symmetric tensor ε⁰⁰ and a real, square-integrable field θ, which may be a shape function or a concentration. Coherency means that the total strain derives from one continuous displacement. That displacement is a part linear in r, which changes the shape of the cell, plus a periodic part u:

ε_ij(r) = ε̄_ij + ½(∂_j u_i + ∂_i u_j)

The derivative of a periodic function averages to zero over the cell, so ε̄ is the mean strain. The elastic energy is

E = ½ ∫ (ε − ε⁰):C:(ε − ε⁰) d³r

and mechanical equilibrium is its minimum with respect to u at fixed θ. Interfacial energy is not part of E.

Expand the periodic fields in the wavevectors k of the cell,

θ(r) = Σ_k θ_k e^{ik·r},  u(r) = Σ_k u_k e^{ik·r}

with θ_0 = θ̄ the mean, and θ_{−k} = θ_k*, u_{−k} = u_k* because the fields are real. The amplitude u_0 is a rigid translation and drops out. Write (a⊗b)_s for the symmetric tensor ½(a_i b_j + a_j b_i). The elastic strain e = ε − ε⁰ has the amplitudes

e_0 = ε̄ − ε⁰⁰θ̄,  e_k = i(u_k⊗k)_s − ε⁰⁰θ_k  (k ≠ 0)

Because C does not depend on r, the integral (1/V)∫ e^{i(k−k′)·r} d³r = δ_kk′ removes all products of different wavevectors:

E/V = ½ e_0:C:e_0 + ½ Σ_{k≠0} e_k*:C:e_k

This step needs uniform moduli, and so does the kernel derived from it. A position-dependent C would have Fourier components of its own and would couple k to k′.

Define the constant stress σ⁰_ij = C_ijlm ε⁰⁰_lm, the number c₀ = ε⁰⁰:C:ε⁰⁰, the real vector t = σ⁰k with components σ⁰_ij k_j, and the real symmetric matrix Γ_il = C_ijlm k_j k_m. The symmetries of C allow the symmetrisation to be dropped inside contractions. With the label k suppressed, the four products in e_k*:C:e_k are

(−i u_i* k_j) C_ijlm (i u_l k_m) = u*·Γu

(−i u_i* k_j) C_ijlm (−ε⁰⁰_lm θ) = +iθ u*·t

(−ε⁰⁰_ij θ*) C_ijlm (i u_l k_m) = −iθ* u·t

(−ε⁰⁰θ*):C:(−ε⁰⁰θ) = c₀|θ|²

The matrix Γ is positive definite. For a real vector a, a·Γa = (a⊗k)_s:C:(a⊗k)_s, and the tensor (a⊗k)_s has squared norm ½[|a|²|k|² + (a·k)²], which vanishes only for a = 0. For a complex vector δ = δ′ + iδ″, the symmetry of Γ gives δ*·Γδ = δ′·Γδ′ + δ″·Γδ″ ≥ 0. Hence G = Γ⁻¹ exists, and the square can be completed. Put u = −iθ Gt + δ with δ arbitrary, so that u* = iθ* Gt + δ*. The first three terms become

u*·Γu = |θ|² t·Gt + iθ* t·δ − iθ δ*·t + δ*·Γδ

iθ u*·t = −|θ|² t·Gt + iθ δ*·t

−iθ* u·t = −|θ|² t·Gt − iθ* t·δ

The terms linear in δ cancel in pairs, and

e_k*:C:e_k = (c₀ − t·Gt)|θ_k|² + δ*·Γδ

The last term is non-negative, so the minimum is at δ = 0 and is unique. This choice is compatible with a real u: G is even in k and t is odd, so u_{−k} = −iθ_k* G(−t) = u_k*.

Now separate magnitude from direction. With n = k/|k|, Γ = |k|² Ω⁻¹(n) and t = |k| σ⁰n, where

Ω⁻¹_il(n) = C_ijlm n_j n_m

is the acoustic tensor. The equilibrium displacement is

u_k = −i Ω(n) σ⁰n θ_k/|k|

and in t·Gt the powers of |k| cancel. The result is Khachaturyan's form of the energy:

E/V = ½ Σ_{k≠0} B(n)|θ_k|² + ½ (ε̄ − ε⁰⁰θ̄):C:(ε̄ − ε⁰⁰θ̄)

B(n) = ε⁰⁰:C:ε⁰⁰ − n_i σ⁰_ij Ω_jl(n) σ⁰_lm n_m

The first term of B is twice the energy density of the misfit with no relaxation at all, and the second is twice the energy density released by the displacement wave.

The boundary condition enters only through the k = 0 term. The mean stress is σ̄ = C:e_0. If the cell may change shape freely, minimising over ε̄ gives ε̄ = ε⁰⁰θ̄, the mean stress vanishes, and so does this term. If the cell is clamped at ε̄ = 0, the term is ½c₀θ̄². Under a fixed applied stress σ̄, the quantity to minimise is E/V − σ̄:ε̄. Its k = 0 part is stationary at ε̄ = ε⁰⁰θ̄ + C⁻¹:σ̄, where it equals −½σ̄:C⁻¹:σ̄ − σ̄:ε⁰⁰θ̄. In all three cases the term depends on θ̄ alone. With uniform moduli and a single ε⁰⁰, an applied load therefore does not influence shape or arrangement.

The kernel is even in n and independent of |k|. Enlarging the cell and its contents by a common factor rescales every k and leaves n and θ_k unchanged, so E/V depends on shape and arrangement but not on size. The limit k → 0 is singular: a real wave of arbitrarily long wavelength, which has amplitudes at both k and −k, costs B(n)|θ_k|², a value that in general depends on the direction of approach, whereas the uniform component in a free cell costs nothing. A uniform change of θ is absorbed by a uniform strain of the whole body, while in a wave, however long, neighbouring regions must stay bonded, which costs energy wherever B(n) > 0.

The relaxed strain shows what B measures. Inserting u_k gives i(u_k⊗k)_s = (a⊗n)_s θ_k with the real vector a = Ωσ⁰n, since i × (−i) = 1. The stress amplitude is

σ_k = C:[(a⊗n)_s − ε⁰⁰] θ_k

and its traction on the wavefront vanishes: σ_k n = (Ω⁻¹a − σ⁰n)θ_k = 0. This is the equilibrium equation ∂_jσ_ij = 0, and it is the general form of σ_zz = 0 in the layered solid. Consider the quadratic form in a real vector b,

Q(b) = (ε⁰⁰ − (b⊗n)_s):C:(ε⁰⁰ − (b⊗n)_s) = c₀ − 2 b·σ⁰n + b·Ω⁻¹b

Its gradient vanishes at b = Ωσ⁰n = a, where Q = c₀ − 2a·σ⁰n + a·σ⁰n = B(n). Thus

B(n) = min_b (ε⁰⁰ − (b⊗n)_s):C:(ε⁰⁰ − (b⊗n)_s)

The tensors (b⊗n)_s are the strains that a displacement depending only on n·r can produce. B(n) is the squared distance, in the metric C, from the misfit to this three-dimensional family. Three consequences follow. First, 0 ≤ B(n) ≤ c₀, the upper bound from b = 0. Second, B(n) = 0 if and only if ε⁰⁰ = (b⊗n)_s for some b. Such a tensor annihilates any vector perpendicular to both b and n, so one eigenvalue is zero. The other two have sum b·n and sum of squares ½[|b|² + (b·n)²], which fixes them as ½(b·n ± |b|), one non-negative and one non-positive. A pure dilatation has three equal nonzero eigenvalues, so B(n) > 0 for every n, and a non-uniform θ in the periodic cell then always causes stress. Third, for a shape function θ² = θ, so Parseval's relation gives

Σ_{k≠0}|θ_k|² = ⟨θ²⟩ − θ̄² = f(1 − f)

The energy of a free cell is then ½f(1 − f) times a weighted average of B(n) with non-negative weights. It lies between ½B_min f(1 − f) and ½B_max f(1 − f). Layers with normal n have all their wavevectors along ±n and the energy ½B(n)f(1 − f), so layers normal to the minimising direction reach the lower bound, provided the periodic cell admits layers with that normal. This statement concerns the elastic energy alone.

One more identity holds whenever the mean stress is zero. Write E = ½∫σ:ε − ½∫σ:ε⁰. In the first integral the uniform part gives Vσ̄:ε̄ = 0, and ∫σ_ij ∂_j u_i = −∫u_i ∂_jσ_ij = 0 by periodicity and equilibrium. Hence

E = −½ ∫ σ:ε⁰ d³r

For a finite body with a traction-free surface the same integration by parts leaves a surface term that vanishes, so the identity holds there too, and it does not need uniform moduli.

The acoustic tensor can be inverted in closed form for a cubic crystal. In the cube axes

C_ijlm = C12 δ_ij δ_lm + C44(δ_il δ_jm + δ_im δ_jl) + Δ δ_ijlm,  Δ = C11 − C12 − 2C44

where δ_ijlm is 1 if all four indices agree and 0 otherwise; the component 1111 is C12 + 2C44 + Δ = C11. Positive definiteness means C44 > 0, C11 − C12 > 0 and K′ ≡ C11 + 2C12 > 0. Contraction with n_j n_m gives, without summation over i,

Ω⁻¹_il = D_i δ_il + β n_i n_l,  D_i = C44 + Δ n_i²,  β = C12 + C44

For Δ = 0 the medium is isotropic, with λ = C12 and μ = C44. Then Ω⁻¹ = μ(1 − nn) + (λ + 2μ)nn, where nn is the projector on n and 1 − nn the projector on the transverse plane. Orthogonal projectors invert term by term:

Ω = (1 − nn)/μ + nn/(λ + 2μ) = μ⁻¹[1 − nn/(2(1 − ν))]

The second form uses 1 − μ/(λ + 2μ) = (λ + μ)/(λ + 2μ) = 1/(2(1 − ν)). For an arbitrary misfit in an isotropic medium, therefore,

B(n) = c₀ − μ⁻¹[|σ⁰n|² − (n·σ⁰n)²/(2(1 − ν))]

which in general still depends on n through σ⁰.

For Δ ≠ 0 take the dilatational misfit ε⁰⁰_ij = ε₀δ_ij. Then σ⁰_ij = ε₀C_ijll = ε₀(3C12 + 2C44 + Δ)δ_ij = K′ε₀δ_ij and c₀ = 3K′ε₀², so

B(n)/ε₀² = 3K′ − K′² s(n),  s = n·Ωn

To find s, solve Ω⁻¹p = n for the vector p, so that s = n·p. Component by component, D_i p_i + β n_i s = n_i, which gives p_i = n_i(1 − βs)/D_i. Multiplying by n_i and summing gives s = S(1 − βs) with S = Σ_i n_i²/D_i, so s = S/(1 + βS). Let ξ = Δ/C44, so that D_i = C44(1 + ξn_i²), and define

γ₁ = n₁²n₂² + n₂²n₃² + n₃²n₁²,  γ₂ = n₁²n₂²n₃²

Using n₁² + n₂² + n₃² = 1,

Π_i(1 + ξn_i²) = 1 + ξ + ξ²γ₁ + ξ³γ₂

Σ_i n_i² Π_{j≠i}(1 + ξn_j²) = 1 + 2ξγ₁ + 3ξ²γ₂

In the second sum each product n_i²n_j² appears twice and γ₂ three times. S is the second expression divided by C44 times the first, so s = (1 + 2ξγ₁ + 3ξ²γ₂)/Λ with

Λ = C44(1 + ξ + ξ²γ₁ + ξ³γ₂) + β(1 + 2ξγ₁ + 3ξ²γ₂)

With C44ξ = Δ, the constant term is C44 + Δ + C12 + C44 = C11, the coefficient of γ₁ is ξ(Δ + 2β) = ξ(C11 + C12), and that of γ₂ is ξ²(Δ + 3β) = ξ²(C11 + 2C12 + C44). The kernel is

B(n)/ε₀² = 3K′ − K′²(1 + 2ξγ₁ + 3ξ²γ₂)/[C11 + ξ(C11 + C12)γ₁ + ξ²(C11 + 2C12 + C44)γ₂]

The denominator is positive. Each column of Ω⁻¹ is the sum of a diagonal part and a multiple of n; in the column expansion of the determinant, terms with two columns proportional to n vanish, which leaves det Ω⁻¹ = ΠD_i + βΣ_i n_i²Π_{j≠i}D_j = C44²Λ. The division by D_i was illegitimate where some D_i = 0, but both s and the final fraction are continuous in n and in the moduli, so the formula holds there as well.

Along ⟨100⟩, ⟨110⟩ and ⟨111⟩ the nonzero components satisfy n_i² = 1/q with q = 1, 2, 3. There (Ω⁻¹n)_i = (C44 + Δ/q + β)n_i, so n is an eigenvector with eigenvalue L_q = C11 − Δ(1 − 1/q), and B/ε₀² = 3K′ − K′²/L_q. For q = 1, 3C11 − K′ = 2(C11 − C12). For q = 3, 3L₃ = C11 + 2C12 + 4C44 = K′ + 4C44. Hence

B₁₀₀ = 2K′(C11 − C12)ε₀²/C11,  B₁₁₁ = 12K′C44 ε₀²/(K′ + 4C44)

These are equal only if L₁ = L₃, that is Δ = 0, so the kernel of any anisotropic cubic crystal depends on direction. The sign of Δ decides the role of the cube axes. Subtracting s₁₀₀ = 1/C11 over a common denominator, with A = C11 − C12 > 0,

s − 1/C11 = [ξAγ₁ + ξ²(2A − C44)γ₂]/(C11Λ)

For Δ > 0, A > 2C44, both terms are non-negative, s ≥ 1/C11, and ⟨100⟩ maximises B. For Δ < 0, ξ = A/C44 − 2 lies between −2 and 0. The inequality of arithmetic and geometric means gives 1 = Σn_i² ≥ 3γ₂^{1/3} and γ₁ ≥ 3γ₂^{2/3}, whose product is γ₁ ≥ 9γ₂. The bracket is then at most −|ξ|Aγ₁ + 2Aξ²γ₁/9 = −|ξ|Aγ₁(1 − 2|ξ|/9), which is negative unless γ₁ = 0. So for Δ < 0 the ⟨100⟩ directions, and only they, minimise B.

As a model cubic crystal take C11 = 200, C12 = 120 and C44 = 60 GPa, so Δ = −40 GPa, ξ = −0.667 and K′ = 440 GPa. Then

B₁₀₀/ε₀² = 1320 − 440²/200 = 352 GPa

B₁₁₀/ε₀² = 1320 − 440²/(200 + 40/2) = 440 GPa

B₁₁₁/ε₀² = 1320 − 440²/(200 + 2 × 40/3) = 465.9 GPa

The ⟨100⟩ value equals 2Y of the isotropic layers, because B₁₀₀ does not contain C44 and the two models share C11 and C12. That B₁₁₀/ε₀² coincides with K′ is an accident of the chosen numbers.

With uniform moduli, the elastic energy of any coherent microstructure is now a sum over plane waves weighted by a kernel B(n), which for dilatational misfit depends on direction in every anisotropic cubic crystal. It remains to treat dilatational misfit in an isotropic medium, to test which assumptions that result needs, and to apply the kernel to the stability of a solid solution.

Numerical values quoted here were computed with a short program.
